# Silica's 100 GHz loss tangent estimated from its 457 cm⁻¹ infrared mode

## Problem

A silica interlayer dielectric has an infrared-active vibration at $\nu_0=457\ \mathrm{cm^{-1}}$. Describe it as a Lorentz oscillator of dimensionless strength $S=0.72$ and constant damping $\gamma=50\ \mathrm{cm^{-1}}$. The total static permittivity is $\varepsilon_s=3.8$.

(a) Estimate the loss tangent that this mode gives the material at 100 GHz.

(b) Find the error made by using the low-frequency limit of the Lorentz formula, and the attenuation of a plane wave in the dielectric.

(c) Judge whether the answer to (a) can stand for the loss of a real silica film.

## Solution

### The response of the mode

Let $P$ be the polarization of the mode divided by the vacuum permittivity $\varepsilon_0$, so that $P$ has the unit of an electric field. The oscillator obeys

$$\ddot P+\Gamma\dot P+\Omega_0^2P=S\Omega_0^2E .$$

The terms on the left describe inertia, friction and the restoring force. The factor on the right is chosen so that a static field gives $P=SE$. Thus $S$ is the amount that the mode adds to the static permittivity. It is not a squared plasma frequency.

Take fields proportional to $e^{-i\omega t}$. Each time derivative then becomes a factor $-i\omega$, and

$$(\Omega_0^2-\omega^2-i\Gamma\omega)P=S\Omega_0^2E .$$

Write $\omega=2\pi c\nu$, $\Omega_0=2\pi c\nu_0$ and $\Gamma=2\pi c\gamma$, where $c$ is the speed of light. The common factor $(2\pi c)^2$ cancels. Adding the rest of the permittivity, taken as real and constant, gives

$$\varepsilon(\nu)=\varepsilon_{\rm rest}+\frac{S\nu_0^2}{\nu_0^2-\nu^2-i\gamma\nu},\qquad \varepsilon_{\rm rest}=\varepsilon_s-S=3.08 .$$

To separate the real and imaginary parts, multiply numerator and denominator by the complex conjugate of the denominator. With $\varepsilon=\varepsilon'+i\varepsilon''$,

$$\varepsilon''=\frac{S\nu_0^2\gamma\nu}{(\nu_0^2-\nu^2)^2+\gamma^2\nu^2}.$$

This is positive, which means absorption in the chosen time convention. The loss tangent is $\tan\delta=\varepsilon''/\varepsilon'$.

### What the given width and strength mean

The absorption band is described by $\nu\varepsilon''$, which is proportional to the power absorbed at fixed field amplitude. Dividing numerator and denominator by $\gamma^2\nu^2$ gives

$$\nu\varepsilon''=\frac{S\nu_0^2}{\gamma}\,
\frac{1}{1+(\nu_0^2-\nu^2)^2/(\gamma\nu)^2}.$$

The maximum is at $\nu=\nu_0$. Half of it is reached when $|\nu_0^2-\nu^2|=\gamma\nu$. The two positive solutions are

$$\nu_\pm=\sqrt{\nu_0^2+\gamma^2/4}\pm\gamma/2,$$

so $\nu_+-\nu_-=\gamma$. The damping here is therefore the full width at half maximum of $\nu\varepsilon''$. It is not the width of the bulk absorption coefficient defined in part (b): for this strong mode, that band peaks near 466 cm⁻¹ and is about 65 cm⁻¹ wide. If 50 cm⁻¹ were a half width, $\gamma$ would be 100 cm⁻¹ and the low-frequency loss would double.

The strength can also be read from the absorption. Define

$$I=\int_0^\infty\frac{d\nu}{(\nu_0^2-\nu^2)^2+\gamma^2\nu^2}
=\int_0^\infty\frac{d\nu/\nu^2}{(\nu-\nu_0^2/\nu)^2+\gamma^2}.$$

The substitution $\nu=\nu_0^2/u$ turns the second form into

$$I=\frac{1}{\nu_0^2}\int_0^\infty\frac{du}{(u-\nu_0^2/u)^2+\gamma^2}.$$

Multiply each of the last two expressions by $\nu_0^2$, name both variables $u$, and add them:

$$2\nu_0^2I=\int_0^\infty\frac{(1+\nu_0^2/u^2)\,du}{(u-\nu_0^2/u)^2+\gamma^2}
=\int_{-\infty}^{\infty}\frac{ds}{s^2+\gamma^2}=\frac{\pi}{\gamma},$$

where $s=u-\nu_0^2/u$. Hence $I=\pi/(2\gamma\nu_0^2)$, and

$$\frac{2}{\pi}\int_0^\infty\frac{\varepsilon''}{\nu}\,d\nu
=\frac{2}{\pi}S\nu_0^2\gamma I=S .$$

Numerical integration of the absorption returns 0.720000, as it should.

### (a) The loss at 100 GHz

The signal wavenumber is

$$\nu=\frac{f}{c}=\frac{100\times10^9\ \mathrm{s^{-1}}}{2.998\times10^{10}\ \mathrm{cm\,s^{-1}}}=3.336\ \mathrm{cm^{-1}}.$$

It is far below the resonance: $\nu/\nu_0=0.0073$. The denominator of $\varepsilon''$ is then close to $\nu_0^4$, and $\varepsilon'$ is close to $\varepsilon_s$. Therefore

$$\varepsilon''\simeq\frac{S\gamma\nu}{\nu_0^2},\qquad
\boxed{\tan\delta\simeq\frac{S\gamma\nu}{\varepsilon_s\nu_0^2}}.$$

With the given values,

$$\varepsilon''\simeq\frac{0.72\times50\times3.336}{457^2}=5.75\times10^{-4},$$

$$\tan\delta\simeq\frac{5.75\times10^{-4}}{3.8}=1.5\times10^{-4}.$$

The small number has a simple origin. For a slowly varying field, inertia can be dropped at first order in frequency. The equation of motion gives

$$P\simeq SE-\frac{S\Gamma}{\Omega_0^2}\dot E\simeq S\,E(t-\tau),\qquad \tau=\frac{\Gamma}{\Omega_0^2}=\frac{\gamma}{2\pi c\nu_0^2}.$$

Here $\tau\simeq1.3$ fs, whereas one period at 100 GHz lasts 10 ps. The mode polarization lags the field by the angle $\omega\tau=\gamma\nu/\nu_0^2=8.0\times10^{-4}$. Only the fraction $S/\varepsilon_s=0.19$ of the total permittivity belongs to the mode, and the product is again $1.5\times10^{-4}$.

The lag also gives the loss its energy meaning. For $E=E_0\cos\omega t$, the polarization is $P=E_0(\chi'\cos\omega t+\chi''\sin\omega t)$, where $\chi$ is the susceptibility of the mode and $\chi''=\varepsilon''$. The work done per unit volume in one cycle is

$$W=\varepsilon_0\int_0^{2\pi/\omega}E\dot P\,dt
=\varepsilon_0E_0^2\omega\int_0^{2\pi/\omega}
(-\chi'\cos\omega t\sin\omega t+\chi''\cos^2\omega t)\,dt .$$

The first term integrates to zero. The integral of $\cos^2\omega t$ is $\pi/\omega$, so $W=\pi\varepsilon_0\varepsilon''E_0^2$. With the reference energy density $U=\tfrac12\varepsilon_0\varepsilon'E_0^2$,

$$\frac{W}{2\pi U}=\frac{\varepsilon''}{\varepsilon'}=\tan\delta .$$

Direct integration of the equation of motion in time, with $\varepsilon_s$ used for $\varepsilon'$ in $U$, gives $1.513\times10^{-4}$. This tests the formula and the consistent use of the factor $2\pi$. It does not test the unit factor between cm⁻¹ and s⁻¹, which enters both routes in the same way.

### (b) Error of the limit, and attenuation

Let $x=\nu/\nu_0$ and $g=\gamma/\nu_0=0.109$. The Lorentz formula becomes

$$\varepsilon''=\frac{Sgx}{(1-x^2)^2+g^2x^2},\qquad
\varepsilon'=\varepsilon_{\rm rest}+\frac{S(1-x^2)}{(1-x^2)^2+g^2x^2}.$$

To order $x^2$, the common denominator is $1-(2-g^2)x^2$, and its reciprocal is $1+(2-g^2)x^2$. Consequently,

$$\varepsilon''\simeq Sgx\,[1+(2-g^2)x^2],\qquad
\varepsilon'\simeq\varepsilon_s+S(1-g^2)x^2 .$$

In the second expression, the factor $1-x^2$ in the numerator has reduced $2-g^2$ to $1-g^2$. Dividing the two results gives

$$\frac{\tan\delta}{Sgx/\varepsilon_s}-1\simeq
\left[2-g^2-\frac{S(1-g^2)}{\varepsilon_s}\right]x^2
=9.6\times10^{-5}.$$

The full Lorentz formula gives the same relative correction to the digits shown. The limit thus costs about one part in ten thousand of the loss tangent, relative to the simple estimate.

The simple formula fails near the resonance. At $\nu=\nu_0$ the full result is $\varepsilon''=S/g=6.6$, whereas the low-frequency expression would give $Sg=0.079$. It is too small there by the factor $1/g^2$, about 84.

For a plane wave, let the complex refractive index be $n+i\kappa=\sqrt{\varepsilon'+i\varepsilon''}$. For small loss,

$$n+i\kappa\simeq\sqrt{\varepsilon'}\left(1+\frac{i}{2}\tan\delta\right),
\qquad \kappa\simeq\frac{\sqrt{\varepsilon_s}}{2}\tan\delta .$$

The field decays as $e^{-2\pi\nu\kappa z}$, and the power as the square of this. The power absorption coefficient is

$$\alpha=4\pi\nu\kappa\simeq2\pi\nu\sqrt{\varepsilon_s}\tan\delta
=6.2\times10^{-3}\ \mathrm{cm^{-1}}.$$

Multiplication by $10/\ln10$ gives 0.027 dB/cm. This applies to a wave entirely inside the dielectric and leaves out conductor loss. Since $\tan\delta\propto\nu$ in this regime, $\alpha\propto\nu^2$.

### (c) What a real film adds

The error of the low-frequency limit is tiny, but the error of the physical model need not be. The estimate uses the wing of a line about nine full widths below its centre. A good fit near the peak does not establish the damping there.

**Other infrared bands.** Each further Lorentz band adds its own term:

$$\tan\delta\simeq\frac{\nu}{\varepsilon_s}\sum_j\frac{S_j\gamma_j}{\nu_j^2}.$$

As rough values, take an electronic permittivity of 2.1 and a band at 810 cm⁻¹ with strength 0.10. If the whole remainder is assigned to a band at 1075 cm⁻¹, that band needs strength 0.88 to complete the total of 3.8. Give both a damping of 70 cm⁻¹. They add $0.09\times10^{-4}$ and $0.47\times10^{-4}$, raising the loss tangent to $2.1\times10^{-4}$. With this assignment the upper band is stronger than the 457 cm⁻¹ mode, yet the factor $1/\nu_j^2$ makes its low-frequency loss smaller. The assignment is only bookkeeping. The near-infrared refractive index of fused silica points to a strength nearer 0.6 for the upper band, so, if the other strengths are kept, a strength of about 0.28 is left for lower frequencies. It costs more loss there only if $\gamma_j/\nu_j^2$ is larger, which at 457 cm⁻¹ needs a damping above about 13 cm⁻¹. Added to the 457 cm⁻¹ band with damping 50 cm⁻¹, it gives a total of $2.5\times10^{-4}$, or $2.6\times10^{-4}$ if the upper strength is lowered to about 0.55 to allow for the near-infrared dispersion of the moved part. Placed at 200 cm⁻¹ with damping 50 cm⁻¹, it gives $5.0\times10^{-4}$. This last band is hypothetical and shows only the sensitivity to position: it implies $\kappa\simeq0.3$ at 200 cm⁻¹, about ten times the value found by extending the dry-glass absorption used below with $\alpha\propto\nu^2$.

**Width without damping.** In a glass, different local structures can have different vibration frequencies. Part of the band width may then be a spread of frequencies and not friction. If each oscillator has intrinsic damping $\gamma_h$ and the total strength stays $S$, the wing is

$$\tan\delta\simeq\frac{S\gamma_h\nu}{\varepsilon_s}
\left\langle\frac{1}{\nu_c^2}\right\rangle,$$

where $\nu_c$ is the centre of one oscillator. For a narrow Gaussian spread with mean $\nu_0$ and standard deviation $\sigma$, put $\nu_c=\nu_0+\Delta$ and expand:

$$\left\langle\frac{1}{\nu_c^2}\right\rangle\simeq
\frac{1}{\nu_0^2}\left\langle1-\frac{2\Delta}{\nu_0}+\frac{3\Delta^2}{\nu_0^2}\right\rangle
=\frac{1}{\nu_0^2}\left(1+\frac{3\sigma^2}{\nu_0^2}\right),$$

because $\langle\Delta\rangle=0$ and $\langle\Delta^2\rangle=\sigma^2$. Choose $\gamma_h=10\ \mathrm{cm^{-1}}$ as an illustration. A spread of $\sigma=18.9\ \mathrm{cm^{-1}}$ then keeps the full width of $\nu\varepsilon''$ at 50 cm⁻¹. The correction in brackets is only 0.5 percent, so the loss falls almost in the ratio 10/50, to $0.30\times10^{-4}$. Two bands with equal strength, mean frequency and width can therefore have low-frequency losses that differ by a factor of five. Their shapes are not the same: the spread band has weaker wings and a higher peak, $\varepsilon''\simeq9.0$ against 6.6.

**Low-frequency vibrations of the glass.** Disorder also allows vibrations well below the main infrared bands to absorb. As a rough size, take a power absorption of 2 cm⁻¹ for dry silica glass at 1 THz, where $\nu=33.36\ \mathrm{cm^{-1}}$. Solving the attenuation formula for the loss tangent gives

$$\tan\delta(1\ \mathrm{THz})\simeq
\frac{2.0}{2\pi\times33.36\times\sqrt{3.8}}=4.9\times10^{-3}.$$

If $\tan\delta\propto\nu$ continues down to 100 GHz, the value there is $4.9\times10^{-4}$, about three times the one-mode estimate. Both the rough input and this scaling limit its accuracy. The ratio is proportional to the input: the one-mode model itself absorbs 0.62 cm⁻¹ at 1 THz, so a glass absorbing 0.6 cm⁻¹ there would show no gap. If instead $\tan\delta\propto\sqrt{\nu}$, the input of 2 cm⁻¹ gives a ratio of about ten. The comparison shows only how large the gap can be. It does not prove that low-frequency vibrations cause all of it.

**Absorbed water.** Consider a small volume fraction $f$ of spherical water inclusions with permittivity $\varepsilon_w$. Around one sphere of radius $a$ in an applied field $E$, the potentials are

$$\phi_{\rm in}=-E_{\rm in}r\cos\theta,\qquad
\phi_{\rm out}=\left(-Er+\frac{b}{r^2}\right)\cos\theta .$$

Continuity of potential at $r=a$ gives $b/a^3=E-E_{\rm in}$. Continuity of the normal displacement gives

$$\varepsilon_wE_{\rm in}=\varepsilon_s\left(E+\frac{2b}{a^3}\right)
=\varepsilon_s(3E-2E_{\rm in}),$$

and therefore $E_{\rm in}=3\varepsilon_sE/(\varepsilon_w+2\varepsilon_s)$. The inclusions change the average displacement, divided by $\varepsilon_0$, by $f(\varepsilon_w-\varepsilon_s)E_{\rm in}$. To first order in $f$,

$$\Delta\varepsilon=3f\varepsilon_s
\frac{\varepsilon_w-\varepsilon_s}{\varepsilon_w+2\varepsilon_s}.$$

For liquid-like water near room temperature, use the Debye form with rough parameters: static permittivity 78, high-frequency permittivity 5 and relaxation time 8.3 ps. At 100 GHz, $\omega\tau_w=5.2$, and

$$\varepsilon_w=5+\frac{78-5}{1-i\omega\tau_w}\simeq7.6+13.5i .$$

The imaginary part of the fraction in $\Delta\varepsilon$ is

$$\frac{3\varepsilon_s\varepsilon_w''}{|\varepsilon_w+2\varepsilon_s|^2}
\simeq\frac{3\times3.8\times13.5}{15.2^2+13.5^2}=0.37 .$$

The added loss tangent is $\Delta\varepsilon''/\varepsilon_s\simeq3\times0.37f=1.1f$, with the small change of $\varepsilon'$ neglected. A water fraction of 0.1 percent adds $1.1\times10^{-3}$. A fraction of 0.014 percent is enough to equal the loss of the 457 cm⁻¹ mode.

This is a scale for moisture, not a prediction for every wet film. Water bound to pore walls can respond less freely than liquid water, and its inclusions need not be spheres. For needles along the field the added loss tangent is $f\varepsilon_w''/\varepsilon_s\simeq3.6f$, and for thin layers across the field it is $f\varepsilon_s\varepsilon_w''/|\varepsilon_w|^2\simeq0.2f$.

### Cases compared

The frequency is 100 GHz and $\varepsilon_s=3.8$ in every row. The last row is the loss added by water alone; the others are totals within their stated model.

| Case | $\tan\delta$ | Relative to one mode |
|---|---:|---:|
| One mode, $\gamma=50$ cm⁻¹ | $1.5\times10^{-4}$ | 1 |
| Three infrared bands | $2.1\times10^{-4}$ | 1.4 |
| One band, mostly frequency spread | $0.30\times10^{-4}$ | 0.20 |
| Dry glass, scaled from 1 THz | $4.9\times10^{-4}$ | 3.2 |
| Water added, 0.1 percent by volume | $1.1\times10^{-3}$ | 7.4 |

The position and width of the model's band are in the range of dense silica, and a permittivity near 3.8 is typical of that material. The strength is on the low side: as rough values, fits to measured optical constants of silica glass put the peak of $\varepsilon''$ near 10, against 6.6 here. A single Lorentz band matched to that peak has $S\simeq1.0$ and $\gamma\simeq45\ \mathrm{cm^{-1}}$, which would give $\tan\delta\simeq1.8\times10^{-4}$. Its loss tangent is less secure. The rough dry-glass comparison suggests a loss about three times higher, if the assumed absorption of 2 cm⁻¹ at 1 THz and the scaling from there both hold, and a deposited or porous film may also contain water. The value $1.5\times10^{-4}$ should therefore be used as the contribution of one constant-damping mode. It is neither a lower nor an upper bound on the film's loss: frequency spread can reduce the mode's contribution, while other absorption adds to it. Where the dielectric loss matters, it has to be measured on the film itself, at the frequency and humidity of use. In a thin interlayer film it is often the smaller term: two thick copper plates 5 µm apart lose about 7 dB/cm at 100 GHz in the metal alone, against 0.027 dB/cm from the mode and about 0.2 dB/cm with 0.1 percent water added.

The values in the table are listed in the numerical output.

## Computed values

```
Mode wavenumber: 457 cm^-1
Mode strength S: 0.72
Mode damping: 50 cm^-1
Total static permittivity: 3.8
Permittivity without this mode: 3.08
Signal frequency: 100 GHz
Signal wavenumber: 3.3356 cm^-1
Ratio nu/nu0: 0.00730
Ratio gamma/nu0: 0.1094
Strength from absorption integral: 0.720000
Full width of nu*eps'': 50.0000 cm^-1
Estimated eps'': 5.7498e-04
Estimated loss tangent: 1.5131e-04
Full Lorentz loss tangent: 1.5132e-04
Time-domain loss tangent: 1.5133e-04
Relative correction, predicted: 9.594e-05
Relative correction, actual: 9.595e-05
Power absorption coefficient: 6.182e-03 cm^-1
Power attenuation: 0.0268 dB/cm
Rough electronic permittivity: 2.1
Middle band, rough: S=0.10, 810 cm^-1, damping 70 cm^-1
High band, rough: S=0.88, 1075 cm^-1, damping 70 cm^-1
Middle-band loss tangent: 9.37e-06
High-band loss tangent: 4.68e-05
Three-band loss tangent: 2.07e-04
Three-band / one-mode loss: 1.37
Intrinsic damping in spread model: 10 cm^-1
Gaussian standard deviation: 18.90 cm^-1
Spread-model loss tangent: 3.04e-05
Spread-model / one-mode loss: 0.201
Rough dry-glass absorption at 1 THz: 2.0 cm^-1
One-mode absorption at 1 THz: 0.62 cm^-1
Dry-glass loss tangent scaled to 100 GHz: 4.9e-04
Scaled dry-glass / one-mode loss: 3.2
Water Debye static permittivity, rough: 78
Water Debye high permittivity, rough: 5
Water Debye time, rough: 8.3 ps
Water permittivity at 100 GHz: 7.6 + 13.5 i
Example water volume fraction: 0.1 percent
Added water loss tangent: 1.1e-03
Water / one-mode loss: 7.4
Water fraction for equal loss: 0.014 percent
```
